# Band Bending in n-GaAs from the Unscreened LO Phonon Line

## Problem

A Raman spectrum is taken in backscattering at normal incidence from n-type GaAs with donor density $N=10^{18}\ \mathrm{cm^{-3}}$. The line at the unscreened longitudinal-optical (LO) phonon energy has 40 percent of the intensity found on an undoped reference. The probe depth is $D=50$ nm, defined by the detected signal: scattering at depth $z$ contributes to the spectrum in proportion to $e^{-z/D}$. The static relative permittivity is $\kappa=12.9$.

Find the width of the depletion layer and the band bending, treating the layer as free of carriers up to a sharp edge. Then find how far the answer depends on the data and on the sharp edge.

The reference is much thicker than $D$. Both samples have the same optical constants, surface transmission and phonon scattering strength, and the polarizations are those for which LO scattering is allowed without help from a field or impurities. Donors are uniform and ionized. Algebra is in atomic units ($\hbar=m_e=e=1$, Coulomb energy $1/r$). The bending $V$ is the rise of the conduction-band edge from bulk to surface, positive for a depleted n-type surface; its value in eV equals the potential drop in volts.

## A tempting solution

The LO line comes from the depletion layer, of width $W$. Light must cross this layer on the way in and again on the way out, so the attenuation acts twice:

$$R=1-e^{-2W/D}.$$

With $R=0.40$,

$$W=-\frac D2\ln(1-R)=\frac{50\ \mathrm{nm}}2\times0.5108=12.8\ \mathrm{nm}.$$

A uniformly charged layer of this width gives a bending of 0.114 V.

## Where it fails

The electrostatics is sound; the exponent is not. Let $a_i$ and $a_s$ be the absorption coefficients for the intensity of the incident and scattered light. The laser reaches depth $z$ weakened by $e^{-a_iz}$, and the light scattered there returns to the surface weakened by $e^{-a_sz}$. The signal from depth $z$ carries the product

$$e^{-a_iz}e^{-a_sz}=e^{-(a_i+a_s)z}.$$

Comparison with the given definition yields

$$D=\frac1{a_i+a_s}.$$

Both passages are already in $D$, and the factor 2 counts them again. A layer of thickness $D$ shows the fault: by definition it supplies the fraction $1-e^{-1}$ of the reference signal, whereas the tempting formula gives $1-e^{-2}$.

The factor 2 would be right if 50 nm were the one-way absorption length $1/a$, with $a_i=a_s=a$. Then $D$ would be 25 nm and 0.114 V would be the correct bending. A quoted "probe depth" therefore has to be traced to its definition before it is used.

## Why the LO line marks the depleted layer

The statement that the bulk does not produce this line needs a derivation. Let $\omega_T$ and $\omega_L$ be the transverse and longitudinal phonon frequencies of the crystal without carriers, and $\kappa_\infty$ the permittivity well above them. One lattice oscillator with its pole at $\omega_T$ and its zero at $\omega_L$ gives

$$\epsilon_{\rm lat}=\kappa_\infty\left[1+\frac{\omega_L^2-\omega_T^2}{\omega_T^2-\omega^2}\right]=\kappa_\infty\frac{\omega_L^2-\omega^2}{\omega_T^2-\omega^2}.$$

A free electron of mass $m$ and charge $-1$ in a field $Ee^{-i\omega t}$ obeys $-m\omega^2x=-E$, so $x=E/(m\omega^2)$. The polarization is $P=-Nx=-NE/(m\omega^2)$, which adds $4\pi P/E=-4\pi N/(m\omega^2)$ to the dielectric function. With $\omega_p^2=4\pi N/(\kappa_\infty m)$,

$$\epsilon=\kappa_\infty\left[\frac{\omega_L^2-\omega^2}{\omega_T^2-\omega^2}-\frac{\omega_p^2}{\omega^2}\right].$$

A longitudinal wave without external charge has $\epsilon E=0$ with $E\ne0$, hence $\epsilon=0$. Put $x=\omega^2$ and multiply the bracket by $x(\omega_T^2-x)$:

$$x(\omega_L^2-x)-\omega_p^2(\omega_T^2-x)=0,$$

$$x^2-x(\omega_L^2+\omega_p^2)+\omega_p^2\omega_T^2=0.$$

At $x=\omega_L^2$ the left side equals $-\omega_p^2(\omega_L^2-\omega_T^2)$, which is negative. The parabola opens upward, so $\omega_L^2$ lies strictly between its roots. In this long-wave model, doped material has one mode below the LO frequency and one above it, and none at it.

For GaAs I take the rough typical values $\kappa_\infty=10.9$, $m=0.067$, and phonon energies of 33.3 meV (TO) and 36.2 meV (LO). For a parabolic band the plasmon energy at this doping is 43.5 meV, and the roots are 30.3 and 47.8 meV; a nonparabolicity of 0.6 eV$^{-1}$ would lower them to about 41, 30 and 46 meV. Both are far from 36.2 meV compared with an assumed phonon linewidth of 0.4 meV. To this approximation, the LO line comes from the depleted layer.

## The right solution

**Width.** Let $C$ be the scattering strength per unit depth. The layer supplies

$$S=C\int_0^W e^{-z/D}\,dz=CD\left(1-e^{-W/D}\right).$$

The thick reference scatters at the LO frequency from all depths and supplies $S_0=CD$. The common factors cancel:

$$R=\frac S{S_0}=1-e^{-W/D},\qquad W=-D\ln(1-R).$$

Numerically,

$$W=50\ \mathrm{nm}\times0.5108=25.5\ \mathrm{nm}.$$

**Bending.** The electrostatic potential obeys $\phi''=-4\pi N/\kappa$ in the layer, where the donors are the only charge. An electron's energy is $-\phi$, so the band-edge rise relative to the bulk, $u=\phi_{\rm bulk}-\phi$, obeys

$$u''=\frac{4\pi N}\kappa .$$

The bulk is neutral and free of field, so $u(W)=u'(W)=0$. Integrating from $W$ to $z$ once, then again,

$$u'(z)=-\frac{4\pi N}\kappa(W-z),\qquad u(z)=\frac{2\pi N}\kappa(W-z)^2.$$

At the surface,

$$V=u(0)=\frac{2\pi NW^2}\kappa=\frac{2\pi ND^2}\kappa\left[\ln(1-R)\right]^2.$$

The static permittivity belongs here because the lattice follows a static field. In SI units the formula reads $V=eNW^2/(2\kappa\varepsilon_0)$. With $e/\varepsilon_0=1.81\times10^{-8}$ V m,

$$V=\frac{(1.81\times10^{-8})(10^{24})(25.54\times10^{-9})^2}{2\times12.9}\ \mathrm V=0.46\ \mathrm V.$$

This is four times the tempting result, since $W$ is twice as large and enters squared. The field is largest at the surface, where $|u'(0)|=4\pi NW/\kappa=2V/W$, or 0.358 MV/cm.

The inference was also carried out without these closed formulas. Two beams with absorption coefficients 0.0105 and 0.0095 nm$^{-1}$, attenuated through slices of 0.005 nm, reach 40 percent of the full signal at 25.55 nm. Summing the potentials of 20,000 charged sheets filling that width, plus the balancing surface charge, gives 0.4577 V, against 0.4575 V from the formula.

## What the data allow

Write $L=-\ln(1-R)$, so that $V\propto ND^2L^2$. Since $dL=dR/(1-R)$, differentiating $\ln V$ gives

$$\frac{dV}V=\frac{dN}N+2\frac{dD}D+\frac{2\,dR}{(1-R)L}.$$

At $R=0.40$ the last coefficient is $2/(0.60\times0.5108)=6.53$. An error of 0.05 in $R$ thus changes $V$ by about 33 percent to first order. The full formula gives 0.325 V at $R=0.35$ and 0.627 V at $R=0.45$, with $N$ and $D$ held fixed. The upward change is larger because $V$ is convex in $R$:

$$\frac{d^2(L^2)}{dR^2}=\frac{2(1+L)}{(1-R)^2}>0.$$

With $R$ and $N$ fixed, probe depths of 45 and 55 nm give 0.371 and 0.554 V. The second decimal of 0.46 V is therefore meaningful only if the intensity ratio and the optical depth are known much better than this.

Two limits show where the method works. For $W\ll D$, $L\simeq R$ and $V\simeq2\pi ND^2R^2/\kappa$; the relative error of $V$ is then twice that of $R$, but the line is weak. For $W\gg D$, $R$ approaches 1 and the factor $1/(1-R)$ makes the inversion unstable: the light no longer reaches the edge it is meant to locate.

## The carrier edge is not sharp

Electrons enter the depletion layer gradually. With local density $n(u)$, Poisson's equation becomes

$$u''=\frac{4\pi}\kappa[N-n(u)].$$

Multiply by $u'$. The left side is $\tfrac12\,d(u'^2)/dz$, and the right side is $[N-n(u)]\,du/dz$ times the constant. Integration from the bulk, where $u=u'=0$, gives

$$u'^2=\frac{8\pi}\kappa\int_0^u[N-n(v)]\,dv.$$

Since $u$ falls with depth, $dz=-du/|u'|$, and one further integration gives the profile. At 300 K the bulk Fermi level lies 41.9 meV above the band edge for a parabolic band (about 38 meV with nonparabolicity), more than the thermal energy of 25.9 meV, so Fermi-Dirac statistics is needed; locally this distance is $41.9\ \mathrm{meV}-u$. For a bending of 0.4575 V, the density reaches $N/2$ at 23.3 nm, about 2 nm in front of the nominal edge.

The next question is how strongly a region with few electrons still emits near $\omega_L$. Let $Q$ be the lattice displacement, scaled so that its polarization is $cQ$ and the field drives it with force $cE$. If the electrons screen by a factor $\epsilon_{\rm el}$, the longitudinal condition is

$$\kappa_\infty\epsilon_{\rm el}E+4\pi cQ=0,\qquad E=-\frac{4\pi cQ}{\kappa_\infty\epsilon_{\rm el}}.$$

An additional force $F$ and damping $\gamma$ then give

$$\left[\omega_T^2-\omega^2-i\gamma\omega+\frac{4\pi c^2}{\kappa_\infty\epsilon_{\rm el}}\right]Q=F.$$

Without electrons $\epsilon_{\rm el}=1$ and the resonance must be at $\omega_L$, which fixes $4\pi c^2/\kappa_\infty=\omega_L^2-\omega_T^2$. Hence

$$\frac QF=\frac1{\omega_T^2-\omega^2-i\gamma\omega+(\omega_L^2-\omega_T^2)/\epsilon_{\rm el}}.$$

The imaginary part of this response is the spectrum of the lattice displacement, apart from a thermal factor shared with the reference. I take the Raman signal of the phonon to be proportional to it.

The factor $\epsilon_{\rm el}$ follows from linear response. A total potential energy $U$ with wave vector $q$ and frequency $\omega$ couples electron states $k$ and $k+q$, with energies $E_k$, $E_{k+q}$ and occupations $f_k$, $f_{k+q}$. To first order, the density-matrix equation $i\dot\rho=[H,\rho]$ reads

$$\omega\rho_{k+q,k}=(E_{k+q}-E_k)\rho_{k+q,k}+U(f_k-f_{k+q}).$$

Solving for $\rho_{k+q,k}$ and summing over states and both spins gives the density change $\Pi U$, with

$$\Pi=2\int\frac{d^3k}{(2\pi)^3}\frac{f_k-f_{k+q}}{\omega+i\eta+E_k-E_{k+q}}.$$

Here $\eta$ is a small broadening. The density change adds $4\pi\Pi U/(\kappa_\infty q^2)$ to the applied potential energy, so the ratio of applied to total is

$$\epsilon_{\rm el}=1-\frac{4\pi}{\kappa_\infty q^2}\Pi .$$

In backscattering, $q$ is the sum of the two light wave numbers. For 2.5 eV photons and refractive index 4.3, $q=0.109$ nm$^{-1}$. The static screening wave number of the bulk electrons, with $\kappa_\infty$ as the background permittivity, is 0.191 nm$^{-1}$, not much larger, so screening at this $q$ has to be calculated rather than assumed complete.

Let $s(n)$ be the phonon signal within a fixed window around $\omega_L$, divided by that of carrier-free material in the same window. The intensity ratio becomes

$$R=\frac1D\int_0^\infty s(n(z))\,e^{-z/D}\,dz.$$

For $s=1$ in the layer and $s=0$ beyond, this is the earlier formula. With $\eta=1$ meV the calculation gives:

| Window around LO | Bulk $s$ | $R$ at 0.4575 V | $V$ for $R=0.40$ |
|---|---:|---:|---:|
| ±0.5 meV | 0.073 | 0.33 | 0.668 V |
| ±1.0 meV | 0.13 | 0.392 | 0.48 V |

Two errors of the sharp-edge model oppose each other. With a sharp edge, bulk leakage alone would raise the ratio from 0.40 to $0.40+0.60\times0.073=0.44$ in the narrow window. The calculated value is 0.33, so the gradual edge removes about 0.11. In the wide window, leakage alone would give $0.40+0.60\times0.13=0.48$, and the edge removes about 0.09. The near agreement of 0.48 V with 0.46 V is thus a partial cancellation, not evidence that the edge is sharp.

The growth of the leakage comes mostly from the width of the window. The reference line is close to a Lorentzian of full width $\gamma=0.4$ meV, and a window of half-width $h$ holds the fraction $(2/\pi)\arctan(2h/\gamma)$ of it: 0.76 for 0.5 meV and 0.87 for 1.0 meV. The bulk signal is not flat: at this $q$ the lower coupled mode is a broad peak near 33.7 meV, about 2.4 meV wide, and its upper tail falls across the window. The excess below $\omega_L$ roughly offsets the deficit above it, so doubling the window roughly doubles the bulk signal. Because the tail is curved, the factor is 2.14 rather than 2. The ratio to the reference then grows by $2.14\times0.76/0.87\simeq1.9$, from 0.073 to 0.135.

The answer to the problem as set is 0.46 V. An analysis that includes the carrier tail gives 0.48 or 0.67 V for these two windows, and these values are not bounds: without subtraction of the bulk background the same model gives 0.83 V for ±0.1 meV, 0.30 V for ±1.5 meV and 0.13 V for ±2 meV. A phonon linewidth of 0.3 to 0.6 meV moves the two tabulated values over 0.68 to 0.63 V and 0.49 to 0.45 V, so their last digit carries no meaning. The calculation uses the response of a uniform electron gas at each local density, although the density rises from 10 to 90 percent of $N$ over about 17 nm, only about twice $1/q$, which is 9 nm. It also omits plasmon damping by collisions, and light scattering that acts through the electric field of the vibration rather than through the displacement. A number-conserving collision damping of 6 meV, which corresponds to a mobility near 3000 cm²/V s, changes the two values to 0.64 and 0.45 V. Scattering through the field, with a Faust-Henry coefficient of −0.55, changes them to 0.67 and 0.50 V. I have not sized the error of the local approximation.

## A real contact under the laser

The parameters describe moderately heavily doped GaAs at room temperature under blue-green light; they are rough, and the optical depth should be determined for the actual wavelength. A thin metal film changes nothing in $R$ if it transmits equally on sample and reference and leaves their phonon scattering alike. A further assumption is that the light merely observes the bending. Light creates holes, which the field drives to the surface, and this photocurrent lowers the bending until electrons crossing the barrier balance it.

The size of the effect follows from the electron flux over the barrier. The barrier top lies $\Phi=V-0.042\ \mathrm{eV}=0.416$ eV above the bulk Fermi level. Electrons moving toward the surface with $k_z>0$ above this top follow the Boltzmann tail, so their current density is

$$J=2\int_{k_z>0}\frac{d^3k}{(2\pi)^3}\frac{k_z}m\,e^{-(\Phi+k^2/2m)/k_BT}.$$

The two transverse integrals give $2\pi mk_BT$ and the $k_z$ integral gives $k_BT$. Therefore

$$J=\frac{m(k_BT)^2}{2\pi^2}e^{-\Phi/k_BT},$$

which is 0.075 A/cm² here. With equal absorption on both passages, $a=1/(2D)$, and the depletion layer absorbs the fraction $1-e^{-W/(2D)}=0.225$ of the entering light. If each photon absorbed there supplies one hole, the photocurrent equals $J$ at an absorbed irradiance of

$$\frac{0.075\times2.5}{0.225}\ \mathrm{W/cm^2}\simeq0.8\ \mathrm{W/cm^2}.$$

For comparison, 10 mW spread over 1 mm² is 1 W/cm², and a tighter focus gives more.

Let $V_{\rm ph}$ be the loss of bending caused by the light. The metal returns the current $Je^{-V_{\rm ph}/k_BT}$, because its barrier is fixed and the two currents are equal in the dark. With no net current, the photocurrent is $J_{\rm ph}=J(1-e^{-V_{\rm ph}/k_BT})$, or

$$V_{\rm ph}=-k_BT\ln\left(1-\frac{J_{\rm ph}}J\right).$$

At half the limiting irradiance the dark bending is larger than the measured one by $25.9\ \mathrm{meV}\times\ln2=18$ meV; near the limit the difference grows rapidly. This estimate leaves out holes arriving from deeper material, which lower the limit. It also leaves out tunnelling through the barrier and the lowering of the barrier by the image force, sized below, which both raise the limit. Tunnelling matters at this doping: its characteristic energy, $E_{00}=\tfrac12\sqrt{4\pi N/(\kappa m)}$, is 20 meV, comparable with $k_BT$. The value of 0.8 W/cm² therefore belongs to thermionic emission alone; a WKB estimate through the parabolic barrier gives a current about 130 times larger, near 10 A/cm², so at an ideal metal contact tunnelling carries almost all the current and the limit is of order 100 W/cm². Repeating the measurement at lower laser power tests for a disturbance, but the power must be varied widely. For thermionic emission $J\propto e^{-V/k_BT}$, so as long as $J\simeq J_{\rm ph}$, a tenfold reduction of power raises the bending by only about $k_BT\ln10=60$ meV, or about 74 meV with tunnelling.

The Raman result should also not be read directly as a transport barrier. Besides the Fermi-level offset already subtracted, an electron at distance $z$ from a metal has image energy $-1/(4\kappa z)$. Added to the energy $-\mathcal Fz$ in the surface field $\mathcal F$, this has its maximum where $1/(4\kappa z^2)=\mathcal F$, at $z=1/(2\sqrt{\kappa\mathcal F})$. Each term there equals $-\tfrac12\sqrt{\mathcal F/\kappa}$, so the barrier top is lowered by $\sqrt{\mathcal F/\kappa}$, or 0.063 eV for the field found above. At a metal contact without tunnelling, this raises $J$, and with it the thermionic limit of 0.8 W/cm², by the factor $e^{0.063/0.0259}\simeq11$, to roughly 10 W/cm². This factor does not apply to electrons that tunnel below the barrier top: with tunnelling included, the image force only about doubles the current, and the limit becomes roughly 200 W/cm². The numerical output lists the remaining inputs and intermediate values.

## Table of computed values

```
LO intensity ratio R: 0.4
Round-trip probe depth D: 50 nm
Donor density N: 1e+18 cm^-3
Static permittivity: 12.9
High-frequency permittivity: 10.9
Effective mass: 0.067 electron masses
Temperature: 300 K
Photon energy: 2.5 eV
Refractive index: 4.3
TO phonon energy: 33.3 meV
LO phonon energy: 36.2 meV
-ln(1-R): 0.5108
Depletion width W: 25.54 nm
Band bending V, abrupt model: 0.4575 V
Width from sliced attenuation: 25.55 nm
Bending from charged sheets: 0.4577 V
Peak field: 0.358 MV/cm
Bending if 50 nm is the one-way length: 0.114 V
Bending for R = 0.35: 0.325 V
Bending for R = 0.45: 0.627 V
Bending for D = 45 nm: 0.371 V
Bending for D = 55 nm: 0.554 V
Relative change of V per unit change of R: 6.53
Bare plasmon energy: 43.5 meV
Lower coupled mode (long waves): 30.3 meV
Upper coupled mode (long waves): 47.8 meV
Raman wave number q: 0.109 nm^-1
Static screening wave number: 0.191 nm^-1
Thermal energy kT: 25.9 meV
Bulk Fermi level above band edge: 41.9 meV
Depth where n = N/2 at the abrupt-model V: 23.3 nm
Phonon linewidth assumed: 0.4 meV
Electron broadening assumed: 1 meV
Bulk leakage, window +-0.5 meV: 0.073
R at abrupt-model V with carrier tail, window +-0.5 meV: 0.33
Bending for R = 0.40 with carrier tail, window +-0.5 meV: 0.668 V
Bulk leakage, window +-1.0 meV: 0.13
R at abrupt-model V with carrier tail, window +-1.0 meV: 0.392
Bending for R = 0.40 with carrier tail, window +-1.0 meV: 0.48 V
Tunnelling energy E00: 20 meV
Image-force lowering at a metal: 0.063 eV
Barrier above Fermi level: 0.416 eV
Thermionic current over barrier: 0.075 A/cm^2
Fraction of light absorbed in depletion layer: 0.225
Absorbed irradiance matching that current: 0.84 W/cm^2
```
